\section*{Mexican-hat band and true gap of a biased bilayer}

\section{Problem}

Two honeycomb layers are stacked so that site B1 of layer 1 lies directly above site A2 of layer 2 (Bernal stacking). A perpendicular field makes the site energy $+U/2$ in layer 1 and $-U/2$ in layer 2, with $U>0$. Near a corner $K$ of the Brillouin zone each layer alone has a Dirac cone of velocity $v$. The layers are coupled by a single hopping $\gamma_1>0$ between B1 and A2. With $\hbar=1$, momentum $\mathbf p$ measured from $K$, and $w=v(p_x+ip_y)$, the Hamiltonian in the basis (A1, B1, A2, B2) is
\begin{equation}
H=\begin{pmatrix}
U/2 & w^* & 0 & 0\\
w & U/2 & \gamma_1 & 0\\
0 & \gamma_1 & -U/2 & w^*\\
0 & 0 & w & -U/2
\end{pmatrix}.
\label{eq:H}
\end{equation}
Here $U$ is the difference of site energies actually present, after screening, and not the applied voltage. Skew interlayer hoppings, site-energy offsets within a layer and electron interactions beyond this screening are left out.

\begin{enumerate}
\item Estimate the gap and the momentum at which it occurs, for $U\ll\gamma_1$ and for $U\gg\gamma_1$.
\item Find the four bands and the shape of the lower conduction band. Where is its minimum?
\item Find the gap between the valence and conduction bands for any $U$, and its behaviour as $U$ grows.
\item Evaluate the results for the round model values $\gamma_1=0.016$ hartree, $U=0.012$ hartree and $v=0.5$ atomic units, and compare them with the estimates.
\end{enumerate}

\section{First estimate by scaling}

Momentum enters only through $w$, and the phase of $w$ can be removed by changing the phases of the basis states. The energies therefore depend on
\begin{equation}
x=|w|^2=v^2p^2 .
\end{equation}
The gap is found by searching over all $p$, so $v$ drops out of it. What remains is $\Delta=\gamma_1F(U/\gamma_1)$ with an unknown function $F$. Its two limits follow from simple pictures.

\subsection{Weak bias}

At $p=0$ the sites A1 and B2 are uncoupled and have energies $\pm U/2$, while B1 and A2 form a pair of states near $\pm\gamma_1$. The first guess is thus $\Delta\approx U$.

At small $p$ the low-energy states spread. For $U=0$ and to leading order in $w/\gamma_1$ they are
\begin{equation}
\phi_1=(1,\,0,\,-w/\gamma_1,\,0),\qquad
\phi_2=(0,\,-w^*/\gamma_1,\,0,\,1).
\end{equation}
The admixtures are chosen so that $H\phi_1$ has no component on B1, since $w-\gamma_1w/\gamma_1=0$, and $H\phi_2$ has none on A2. The state $\phi_1$ now has a weight of about $x/\gamma_1^2$ in layer 2. Moving this weight from energy $+U/2$ to $-U/2$ lowers its mean energy by $Ux/\gamma_1^2$. The energy of $\phi_2$ rises by the same amount. The two states are also coupled: the B2 component of $H\phi_1$ is $-w^2/\gamma_1$, so the coupling has magnitude $x/\gamma_1$. The upper level of this pair is
\begin{equation}
E\approx\sqrt{\left(\frac U2-\frac{Ux}{\gamma_1^2}\right)^2+\frac{x^2}{\gamma_1^2}}
\approx\frac U2-\frac{Ux}{\gamma_1^2}+\frac{x^2}{U\gamma_1^2},
\label{eq:weak}
\end{equation}
where the second form holds for $x/\gamma_1\ll U$. The leakage into the other layer lowers the energy in proportion to $p^2$, and the coupling raises it in proportion to $p^4$. The two terms balance at $x\sim U^2$. Setting the derivative with respect to $x$ to zero gives $x=U^2/2$, or $vp\approx U/\sqrt2$. There $x/\gamma_1=U^2/(2\gamma_1)\ll U$, as was assumed.

\subsection{Strong bias}

For $U\gg\gamma_1$, start from separate layers. The valence cone of layer 1, $E=U/2-vp$, crosses the conduction cone of layer 2, $E=-U/2+vp$, at
\begin{equation}
vp=U/2,\qquad E=0 .
\end{equation}
With $w=vp\,e^{i\varphi}$, the crossing states are $(1,-e^{i\varphi})/\sqrt2$ on (A1, B1) and $(1,e^{i\varphi})/\sqrt2$ on (A2, B2). The hopping joins the B1 part of the first to the A2 part of the second:
\begin{equation}
\left|\left(-\frac{e^{-i\varphi}}{\sqrt2}\right)\gamma_1\frac1{\sqrt2}\right|=\frac{\gamma_1}{2}.
\end{equation}
Two degenerate levels coupled by $\gamma_1/2$ split by $\gamma_1$. The other two states at this momentum lie at $\pm U$, far away on the scale of $\gamma_1$, and are neglected. Hence $\Delta\approx\gamma_1$. A larger bias moves the crossing outwards but leaves the splitting unchanged at this order.

Together the two limits suggest the rough rule
\begin{equation}
\Delta_{\rm est}=\min(U,\gamma_1),\qquad vp_{\rm est}\sim U .
\label{eq:est}
\end{equation}

\section{Exact solution of the model}

\subsection{The characteristic equation}

Let $a=E-U/2$ and $b=E+U/2$. The equation $H\psi=E\psi$ reads
\begin{align}
a\,\psi_{A1}&=w^*\psi_{B1}, & a\,\psi_{B1}&=w\,\psi_{A1}+\gamma_1\psi_{A2},\\
b\,\psi_{B2}&=w\,\psi_{A2}, & b\,\psi_{A2}&=\gamma_1\psi_{B1}+w^*\psi_{B2}.
\end{align}
For $a,b\neq0$ the equations on the left give $\psi_{A1}$ and $\psi_{B2}$. Inserting them on the right leaves
\begin{equation}
\begin{pmatrix} a-x/a & -\gamma_1\\ -\gamma_1 & b-x/b\end{pmatrix}
\begin{pmatrix}\psi_{B1}\\ \psi_{A2}\end{pmatrix}=0 .
\end{equation}
The full determinant is that of the eliminated block, $ab$, times that of the reduced matrix:
\begin{equation}
\det(E-H)=ab\left[\frac{(a^2-x)(b^2-x)}{ab}-\gamma_1^2\right]
=(a^2-x)(b^2-x)-\gamma_1^2ab .
\label{eq:det}
\end{equation}
Both ends of this equation are polynomials in $E$. They agree everywhere except possibly at two points, so they agree there too, and the cases $a=0$ and $b=0$ are covered.

Now use $ab=E^2-U^2/4$ and $a^2+b^2=2E^2+U^2/2$:
\begin{align}
0&=(ab)^2-x(a^2+b^2)+x^2-\gamma_1^2ab\nonumber\\
&=E^4-\frac{U^2}{2}E^2+\frac{U^4}{16}-2xE^2-\frac{xU^2}{2}+x^2-\gamma_1^2E^2+\frac{\gamma_1^2U^2}{4}\nonumber\\
&=E^4-2ME^2+C,
\end{align}
with
\begin{equation}
M=\frac{\gamma_1^2}{2}+\frac{U^2}{4}+x,\qquad
C=\left(x-\frac{U^2}{4}\right)^2+\frac{\gamma_1^2U^2}{4}.
\end{equation}
This is a quadratic equation for $E^2$, with solutions $M\pm\sqrt{M^2-C}$. To simplify the root, write $M=(x+U^2/4)+\gamma_1^2/2$ and use $(x+U^2/4)^2-(x-U^2/4)^2=xU^2$:
\begin{align}
M^2-C&=xU^2+\gamma_1^2\left(x+\frac{U^2}{4}\right)+\frac{\gamma_1^4}{4}-\frac{\gamma_1^2U^2}{4}\nonumber\\
&=\frac{\gamma_1^4}{4}+x\,(U^2+\gamma_1^2).
\end{align}
With the abbreviations
\begin{equation}
s=U^2+\gamma_1^2,\qquad R=\sqrt{\gamma_1^4/4+xs},
\end{equation}
the bands are
\begin{equation}
E_\pm^2=\frac{\gamma_1^2}{2}+\frac{U^2}{4}+x\pm R .
\label{eq:bands}
\end{equation}
The four energies are $\pm E_+$ and $\pm E_-$, where $E_\pm$ denotes the positive root. The lower conduction band is $E_-$ and the upper valence band is $-E_-$.

\subsection{The ring and the gap}

The position of the minimum becomes visible if $R$ replaces $x$ as the variable. From the definition of $R$, $x=(R^2-\gamma_1^4/4)/s$. Since $R^2/s\pm R=(R\pm s/2)^2/s-s/4$,
\begin{equation}
E_\pm^2=\frac{(R\pm s/2)^2}{s}+\left[\frac{\gamma_1^2}{2}+\frac{U^2}{4}-\frac{\gamma_1^4}{4s}-\frac s4\right].
\end{equation}
In the bracket, $U^2/4-s/4=-\gamma_1^2/4$, so it equals
\begin{equation}
\frac{\gamma_1^2}{4}-\frac{\gamma_1^4}{4s}=\frac{\gamma_1^2(s-\gamma_1^2)}{4s}=\frac{\gamma_1^2U^2}{4s}.
\end{equation}
Therefore
\begin{equation}
E_\pm^2=\frac{\gamma_1^2U^2}{4s}+\frac{(R\pm s/2)^2}{s}.
\label{eq:square}
\end{equation}

For the lower band the square vanishes at $R=s/2$. This value is reached at a real, nonzero momentum, because $R$ rises steadily with $p$ from $\gamma_1^2/2$, which is less than $s/2$. Solving for $x$ gives
\begin{equation}
x_0=\frac{s^2-\gamma_1^4}{4s}=\frac{(s-\gamma_1^2)(s+\gamma_1^2)}{4s}
=\frac{U^2(U^2+2\gamma_1^2)}{4(U^2+\gamma_1^2)},
\end{equation}
and hence the radius of the ring of minima,
\begin{equation}
p_0=\frac{U}{2v}\sqrt{\frac{U^2+2\gamma_1^2}{U^2+\gamma_1^2}} .
\label{eq:p0}
\end{equation}
On the ring $E_-=\gamma_1U/(2\sqrt s)$. The valence band is the mirror image of the conduction band, so its maximum lies on the same ring. In this model, with its exact electron--hole symmetry, the gap is direct and equals twice this energy:
\begin{equation}
\Delta=\frac{U\gamma_1}{\sqrt{U^2+\gamma_1^2}} .
\label{eq:gap}
\end{equation}
It is smaller than both $U$ and $\gamma_1$. As $U/\gamma_1$ grows it approaches $\gamma_1$ from below.

\subsection{The shape of the hat}

At $p=0$, $R-s/2=-U^2/2$, and (\ref{eq:square}) gives $E_-^2=U^2(\gamma_1^2+U^2)/(4s)=U^2/4$. The separation of the bands at $K$ is therefore $U$, which exceeds the true gap. Near the centre $R\approx\gamma_1^2/2+xs/\gamma_1^2$, so (\ref{eq:bands}) becomes
\begin{equation}
E_-^2\approx\frac{U^2}{4}+x-\frac{xs}{\gamma_1^2}=\frac{U^2}{4}-\frac{xU^2}{\gamma_1^2},
\qquad E_-\approx\frac U2-\frac{Uv^2p^2}{\gamma_1^2}.
\end{equation}
The band falls away from $K$ in all directions, reaches the ring and then rises: this is the Mexican hat. It regains the energy $U/2$ when $R-s/2=+U^2/2$, that is, at $R=U^2+\gamma_1^2/2$. Then
\begin{equation}
x=\frac{(R-\gamma_1^2/2)(R+\gamma_1^2/2)}{s}=\frac{U^2(U^2+\gamma_1^2)}{s}=U^2,
\end{equation}
so the hat extends to $vp=U$. Its depth, from the central top to the ring, is $(U-\Delta)/2$.

\subsection{Why the gap stops following the bias}

Let $P$ be the weight of the conduction state in layer 1 minus that in layer 2. The bias enters $H$ as $U/2$ times this layer difference, so the Hellmann--Feynman theorem gives $\partial E_-/\partial U=P/2$ at fixed $p$. The ring moves with $U$, but $\partial E_-/\partial p=0$ there, so its motion does not contribute to first order. Since $\Delta=2E_-(p_0)$,
\begin{equation}
\frac{d\Delta}{dU}=P(p_0)=\gamma_1\left(\frac1{s^{1/2}}-\frac{U^2}{s^{3/2}}\right)
=\left(\frac{\gamma_1}{\sqrt{U^2+\gamma_1^2}}\right)^3 .
\label{eq:pol}
\end{equation}
At weak bias the state lies almost wholly in layer 1 and the gap grows as fast as $U$. At strong bias it is shared almost equally between the layers, as in the picture of crossing cones. The bias then raises one half of the state and lowers the other, and the gap saturates.

\section{Comparison}

\subsection{The two limits}

Expanding (\ref{eq:gap}) and taking the leading term of (\ref{eq:p0}) gives
\begin{align}
U\ll\gamma_1:&\quad \Delta\approx U\left(1-\frac{U^2}{2\gamma_1^2}\right), & vp_0&\approx\frac{U}{\sqrt2},\\
U\gg\gamma_1:&\quad \Delta\approx\gamma_1\left(1-\frac{\gamma_1^2}{2U^2}\right), & vp_0&\approx\frac U2 .
\end{align}
Both pictures give the correct leading terms, including the factors in the radius. Between the limits, the rule (\ref{eq:est}) overestimates the gap by the factor
\begin{equation}
\frac{\min(U,\gamma_1)}{\Delta}=\frac{\sqrt{U^2+\gamma_1^2}}{\max(U,\gamma_1)}\le\sqrt2,
\end{equation}
with the largest error at $U=\gamma_1$. Diagonalization of (\ref{eq:H}) gives:

\begin{center}
\begin{tabular}{cccc}
$U/\gamma_1$ & $\Delta_{\rm est}/\gamma_1$ & $\Delta/\gamma_1$ & $vp_0/U$\\
0.10 & 0.10 & 0.0995 & 0.705\\
0.75 & 0.75 & 0.600 & 0.640\\
2.00 & 1.00 & 0.894 & 0.548\\
5.00 & 1.00 & 0.981 & 0.510\\
20.0 & 1.00 & 0.999 & 0.501
\end{tabular}
\end{center}

\subsection{The numerical case}

For the given parameters $s=0.012^2+0.016^2=0.000400$ hartree$^2$ and $\sqrt s=0.0200$ hartree. The gap is
\begin{equation}
\Delta=\frac{0.012\times0.016}{0.0200}=0.0096\ \text{hartree}=0.261\ \text{eV}.
\end{equation}
The rule (\ref{eq:est}) gives $0.012$ hartree, which is 25\% above this value. For the ring, $U^2+2\gamma_1^2=0.000656$ hartree$^2$, so
\begin{equation}
vp_0=0.006\sqrt{\frac{0.000656}{0.000400}}=0.00768\ \text{hartree},
\end{equation}
and division by $v=0.5$ gives $p_0=0.01537$ bohr$^{-1}=0.290$ nm$^{-1}$. The weak-bias value $U/\sqrt2=0.00849$ hartree for $vp_0$ is about 10\% too large.

The conduction band starts at $0.0060$ hartree at $K$, falls to $0.0048$ hartree on the ring and is back at $0.0060$ hartree at $p=U/v=0.024$ bohr$^{-1}$. The hat is $0.0012$ hartree deep. On the ring the layer polarization is $P=(0.016/0.020)^3=0.512$, so at this bias a small increase of $U$ widens the gap by about half that increase.

\subsection{Where the saturation ends}

The cone is an approximation to a lattice band. For nearest-neighbour hopping $t$ within each layer, $w$ is replaced by $tf(\mathbf k)$, where $f$ is the sum of the phase factors to the three neighbours. The derivation used only $x=|w|^2$, so the gap formula survives unchanged as long as some $\mathbf k$ satisfies $t|f|=\sqrt{x_0}$. Since $|f|$ runs from 0 at $K$ to 3 at the zone centre $\Gamma$, the condition is $\sqrt{x_0}\le3t$, or roughly $U\le6t$ when $U\gg\gamma_1$.

Take $t=0.125$ hartree and bond length $d=2.667$ bohr, for which $v=\tfrac32td=0.5$. At $U=0.7$ hartree the lattice gap is $0.0160$ hartree, still on the plateau, although the contour of minima now surrounds $\Gamma$ rather than $K$: the rings around the zone corners merge once $\sqrt{x_0}$ exceeds $t$, the value of $t|f|$ at the midpoint of the zone edge. At $U=1.0$ hartree the ring condition can no longer be met. The band then falls all the way to $\Gamma$, where the levels $\pm(U/2-3t)$ of the separate layers are coupled by $\gamma_1/2$, so that $E_-\approx U/2-3t$ once $U-6t\gg\gamma_1$, as is the case here. The gap is about $U-6t=0.25$ hartree, and diagonalization gives $0.2506$ hartree. Saturation at $\gamma_1$ is thus a property of the continuum model, and on the lattice it is a plateau of finite length. These large biases only show where the model's plateau ends. A site-energy difference of $0.7$ hartree is 19 eV, which across a layer spacing of about 0.3 nm means an internal field of roughly 60 V/nm, far beyond what a real bilayer could be expected to sustain. The plateau itself is already hard to reach: $U=0.012$ hartree (0.33 eV) means an internal field of about 1 V/nm and $U=2\gamma_1$ about 3 V/nm, and because of screening the applied field must be larger still. A gated bilayer therefore shows at most the onset of saturation, not the limit $U\gg\gamma_1$.

The lattice also distorts the ring. On the line through $K$ and $\Gamma$, at distance $q$ from $K$ towards $\Gamma$, put $\theta=\sqrt3dq/2$. Then
\begin{equation}
f=1+2\cos\left(\frac{2\pi}{3}-\theta\right)=1-\cos\theta+\sqrt3\sin\theta
\approx\frac{3dq}{2}\left(1+\frac{dq}{4}\right).
\end{equation}
The required $|f|$ is reached sooner towards $\Gamma$ and, with $q<0$, later on the opposite side. The relative shift is about $dp_0/4=1\%$. For $U=0.012$ hartree the computed radii are $0.01522$ and $0.01553$ bohr$^{-1}$, on either side of the continuum value $0.01537$ bohr$^{-1}$, while the gap remains $0.0096$ hartree. This 1\% is the distortion within the present model only. In a real bilayer the omitted skew hopping between A1 and B2, of order 0.3 eV, acts much more strongly: at this bias it shifts the radius by more than 10\% with direction, makes the energy vary around the ring by about half the depth of the hat, so that the ring breaks into separate minima, and lowers the gap by several percent. The other omitted terms break the mirror symmetry of the bands and make the gap slightly indirect. The numerical check diagonalizes both the continuum and the lattice Hamiltonian.

\section*{Computed results}
\begin{verbatim}
Model parameters
gamma1 = 0.0160 hartree
U = 0.0120 hartree
v = 0.500 atomic units of velocity
Intermediate values
s = U^2 + gamma1^2 = 0.000400 hartree^2
sqrt(s) = 0.02000 hartree
R on the ring = s/2 = 0.000200 hartree^2
Bands from diagonalization
lower conduction band at p=0: 0.006000 hartree
upper conduction band at p=0: 0.017088 hartree
lower conduction band at p=p0/2 (0.007684 bohr^-1): 0.005428 hartree
lower conduction band at p=p0 (0.015367 bohr^-1): 0.004800 hartree
lower conduction band at p=U/v (0.024000 bohr^-1): 0.006000 hartree
lower conduction band at p=1.5 U/v (0.036000 bohr^-1): 0.010292 hartree
Main results
v*p0 = 0.007684 hartree
ring radius p0 = 0.015367 bohr^-1 = 0.2904 nm^-1
true gap = 0.009600 hartree = 0.2612 eV
gap at p=0 = 0.012000 hartree
hat depth = 0.001200 hartree
layer polarization on the ring = 0.5120
coupling of crossing cones / gamma1 = 0.5000
Saturation: U/gamma1, gap/gamma1, v*p0/U (dimensionless)
  0.10  0.09950  0.70535
  0.75  0.60000  0.64031
  2.00  0.89443  0.54772
  5.00  0.98058  0.50952
 20.00  0.99875  0.50062
Lattice model
t = 0.125 hartree, bond length = 2.6667 bohr
3t = 0.375 hartree
gap at U=0.012 hartree: 0.009600 hartree
ring radius towards Gamma = 0.015216 bohr^-1
ring radius away from Gamma = 0.015532 bohr^-1
gap at U=0.7 hartree: 0.015996 hartree
gap at U=1.0 hartree: 0.250639 hartree
\end{verbatim}
